\section{Anti-Hermiticity of the first-derivative coupling}

\subsection{Conventions, statement and model}

Let $R=(R_1,\dots,R_N)$ be real nuclear coordinates in an open set $U$, let $r$ stand for all electronic coordinates, spin included, and let $\partial_k=\partial/\partial R_k$ act at fixed $r$. The bracket $\langle f|g\rangle=\int f^*g\,dr$ integrates over electronic positions, sums over spins, and is antilinear in its first entry. The electronic states $\psi_i(r;R)$ are orthonormal at every $R$ in $U$,
\begin{equation}
\langle\psi_i(R)|\psi_j(R)\rangle=\delta_{ij},
\label{eq:ortho}
\end{equation}
and the first-derivative coupling is
\begin{equation}
F^k_{ij}(R)=\langle\psi_i(R)|\partial_k\psi_j(R)\rangle .
\label{eq:def}
\end{equation}
The result to be derived has three parts. First,
\begin{equation}
F^k_{ij}=-\bigl(F^k_{ji}\bigr)^* ,
\label{eq:anti}
\end{equation}
so that $F^k_{ii}$ is purely imaginary. Second, $F^k_{ii}=0$ at any point where $\psi_i$ is differentiable and in a neighbourhood of which it is real. Third, under $\psi_j\to\psi_j'=e^{i\alpha_j}\psi_j$ with real differentiable functions $\alpha_j(R)$,
\begin{equation}
F'^k_{ij}=e^{i(\alpha_j-\alpha_i)}F^k_{ij}+i\,\delta_{ij}\,\partial_k\alpha_i .
\label{eq:gauge}
\end{equation}
The diagonal element therefore shifts by $i\,\partial_k\alpha_i$.

The setting is a model trigonal point defect in a semiconductor. An electronic doublet $E$ is coupled linearly to a doubly degenerate mode $e$ with displacements $Q_x=\rho\cos\phi$ and $Q_y=\rho\sin\phi$. In a fixed, real, orthonormal electronic basis, and up to a multiple of the unit matrix that depends on $\rho$ alone, the electronic Hamiltonian is
\begin{equation}
H=\kappa\rho\begin{pmatrix}\cos\phi&\sin\phi\\ \sin\phi&-\cos\phi\end{pmatrix},\qquad \kappa>0 .
\label{eq:ham}
\end{equation}
For $\rho>0$ its eigenvalues $\pm\kappa\rho$ are distinct, with real unit eigenvectors
\begin{equation}
u_+=\begin{pmatrix}\cos(\phi/2)\\ \sin(\phi/2)\end{pmatrix},\qquad
u_-=\begin{pmatrix}-\sin(\phi/2)\\ \cos(\phi/2)\end{pmatrix}.
\label{eq:u}
\end{equation}
Multiplication confirms this for the lower sheet. The first component of $Hu_-/(\kappa\rho)$ is $-\cos\phi\sin(\phi/2)+\sin\phi\cos(\phi/2)=\sin(\phi/2)$, and the second is $-\sin\phi\sin(\phi/2)-\cos\phi\cos(\phi/2)=-\cos(\phi/2)$, so $Hu_-=-\kappa\rho\,u_-$. The vector orthogonal to $u_-$ is $u_+$; since $H$ is traceless, it belongs to $+\kappa\rho$.

Both vectors change sign when $\phi$ grows by $2\pi$. The phase factor $e^{i\phi/2}$ changes sign too, and
\begin{equation}
v_\pm=e^{i\phi/2}u_\pm
\label{eq:v}
\end{equation}
are single-valued on every circle around the conical intersection at $\rho=0$.

\subsection{First derivation: differentiating the overlap}

\paragraph{Anti-Hermiticity.}
Let $\psi_i$ and $\psi_j$ be differentiable at $R$ in the norm of the electronic Hilbert space: the difference quotient $[\psi_j(R+h e_k)-\psi_j(R)]/h$ converges in that norm to $\partial_k\psi_j(R)$ as the real number $h$ tends to zero. Here $e_k$ is the unit vector along $R_k$. By Eq.~\eqref{eq:ortho} the overlap has the same value at $R+he_k$ and at $R$. Subtract the two overlaps, then add and subtract $\langle\psi_i(R)|\psi_j(R+he_k)\rangle$:
\begin{equation}
\begin{aligned}
0={}&\Bigl\langle\frac{\psi_i(R+he_k)-\psi_i(R)}{h}\Big|\psi_j(R+he_k)\Bigr\rangle\\
&+\Bigl\langle\psi_i(R)\Big|\frac{\psi_j(R+he_k)-\psi_j(R)}{h}\Bigr\rangle .
\end{aligned}
\label{eq:quot}
\end{equation}
Differentiability implies $\psi_j(R+he_k)\to\psi_j(R)$ in norm. The inner product is continuous in both entries, so the limit $h\to0$ gives
\begin{equation}
0=\langle\partial_k\psi_i|\psi_j\rangle+\langle\psi_i|\partial_k\psi_j\rangle .
\label{eq:prod}
\end{equation}
Exchanging the entries of an inner product conjugates it, hence $\langle\partial_k\psi_i|\psi_j\rangle=\langle\psi_j|\partial_k\psi_i\rangle^*=(F^k_{ji})^*$. Equation~\eqref{eq:prod} is thus Eq.~\eqref{eq:anti}.

\paragraph{Diagonal elements.}
For $i=j$, Eq.~\eqref{eq:anti} reads $F^k_{ii}+(F^k_{ii})^*=2\,\mathrm{Re}\,F^k_{ii}=0$, and $F^k_{ii}$ is purely imaginary. If $\psi_i$ is real in a neighbourhood of $R$, its difference quotients are real, and so are their limit and $F^k_{ii}$. A number both real and purely imaginary is zero. This argument is local: it does not ask whether $\psi_i$ returns to itself along a closed path.

\paragraph{Change of phase.}
The product rule gives $\partial_k\psi_j'=e^{i\alpha_j}(\partial_k\psi_j+i\,\partial_k\alpha_j\,\psi_j)$. Taking the inner product with $\psi_i'=e^{i\alpha_i}\psi_i$ yields
\begin{equation}
F'^k_{ij}=e^{i(\alpha_j-\alpha_i)}\bigl(F^k_{ij}+i\,\partial_k\alpha_j\,\delta_{ij}\bigr).
\end{equation}
In the second term the Kronecker delta sets $i=j$, where the exponential is 1. This is Eq.~\eqref{eq:gauge}.

\paragraph{The lower sheet.}
Write $F^\phi_{ij}$ for the coupling formed with $\partial_\phi$. From Eq.~\eqref{eq:u},
\begin{equation}
\partial_\phi u_-=-\tfrac12u_+,\qquad \partial_\phi u_+=\tfrac12u_- .
\end{equation}
In the real basis the diagonal elements vanish, while $F^\phi_{+-}=-\frac12$ and $F^\phi_{-+}=\frac12$, in accord with Eq.~\eqref{eq:anti}. Passing to $v_\pm$ means $\alpha_+=\alpha_-=\phi/2$. The relative phase is zero, so the off-diagonal elements are unchanged, and Eq.~\eqref{eq:gauge} gives
\begin{equation}
F^\phi_{--}=F^\phi_{++}=\frac i2 .
\label{eq:half}
\end{equation}
The states do not depend on $\rho$, and the gradient in the $(Q_x,Q_y)$ plane has the azimuthal component $\rho^{-1}\partial_\phi$. The coupling vector of the single-valued lower state is therefore
\begin{equation}
\mathbf F_{--}=\frac{i}{2\rho}\,\mathbf e_\phi ,
\label{eq:vector}
\end{equation}
where $\mathbf e_\phi$ is the azimuthal unit vector. At an assumed radius $\rho_0=$ 0.2~\AA\ its magnitude in the model is 2.50~\AA$^{-1}$.

Its integral around the circle is
\begin{equation}
\oint F^\phi_{--}\,d\phi=i\pi .
\label{eq:loop}
\end{equation}
Any other smooth single-valued choice is $e^{i\beta}v_-$ with $\beta(2\pi)-\beta(0)=2\pi n$ for an integer $n$. By Eq.~\eqref{eq:gauge} its loop integral is $i\pi(1+2n)$, which is nonzero for every $n$. Hence no smooth single-valued phase choice removes $F^\phi_{--}$ from the whole circle. Nor can the lower state be real, normalised, continuous and single-valued there: the real unit eigenvectors are $\pm u_-$, continuity fixes the sign along the path, and $u_-$ changes sign after one turn.

\subsection{Second derivation: integration by parts in the full space}

\paragraph{Anti-Hermiticity.}
This route works with functions of $r$ and $R$ together and differentiates no electronic overlap. Let $a(R)$ and $b(R)$ be smooth complex functions that vanish outside a compact subset of $U$, and form
\begin{equation}
\Psi(r,R)=a(R)\,\psi_j(r;R),\qquad \Xi(r,R)=b(R)\,\psi_i(r;R).
\end{equation}
Assume that for almost every $r$ the electronic functions are continuously differentiable in $R$. Assume further that they and their first derivatives are square-integrable over $r$ and over $R$ in any compact subset of $U$, and that the couplings of Eq.~\eqref{eq:def} are continuous on $U$.

At fixed $r$ the product $\Xi^*\Psi$ is continuously differentiable in $R$ and vanishes outside a compact set. Integration along $R_k$ leaves boundary values that are zero, so $\int\partial_k(\Xi^*\Psi)\,dR=0$. Integrating this over $r$ as well gives
\begin{equation}
\iint \Xi^*\,\partial_k\Psi\,dr\,dR=-\iint(\partial_k\Xi)^*\,\Psi\,dr\,dR .
\label{eq:parts}
\end{equation}
This is the Hermiticity of the nuclear momentum $-i\hbar\partial_k$ between the two functions. By the Cauchy--Schwarz inequality both integrands are absolutely integrable, and Fubini's theorem allows the electronic integral to be done first. With Eqs.~\eqref{eq:ortho} and \eqref{eq:def} the two sides of Eq.~\eqref{eq:parts} become
\begin{equation}
\begin{aligned}
\iint\Xi^*\partial_k\Psi\,dr\,dR&=\int b^*\bigl(\delta_{ij}\,\partial_ka+F^k_{ij}\,a\bigr)dR,\\
-\iint(\partial_k\Xi)^*\Psi\,dr\,dR&=-\int\bigl[\delta_{ij}(\partial_kb)^*a+(F^k_{ji})^*\,b^*a\bigr]dR .
\end{aligned}
\label{eq:sides}
\end{equation}
Subtraction of the second line from the first gives
\begin{equation}
\delta_{ij}\int\partial_k(b^*a)\,dR+\int b^*a\,\bigl[F^k_{ij}+(F^k_{ji})^*\bigr]dR=0 .
\end{equation}
The first integral vanishes because $b^*a$ is zero outside a compact set. What remains holds for every admissible $a$ and $b$.

Let $G=F^k_{ij}+(F^k_{ji})^*$ and suppose $G(R_0)\neq0$ at some $R_0$ in $U$. Then the real or the imaginary part of $G$ is nonzero at $R_0$ and, by continuity, keeps its sign in a small ball around $R_0$. Choose $a=b$ real, supported in that ball and nonzero at $R_0$. The corresponding part of $\int a^2G\,dR$ is then nonzero, a contradiction. Hence $G=0$ throughout $U$, which is Eq.~\eqref{eq:anti}. Setting $i=j$ shows again that $F^k_{ii}$ is purely imaginary.

\paragraph{Real states.}
For real $\psi_i$ and real $a$, the integrand $a\psi_i\,\partial_k(a\psi_i)$ equals $\frac12\partial_k(a^2\psi_i^2)$, and its integral over $R$ is zero at each $r$. The first line of Eq.~\eqref{eq:sides}, with $b=a$ and $j=i$, turns this into
\begin{equation}
0=\int\bigl(a\,\partial_ka+a^2F^k_{ii}\bigr)dR=\int a^2F^k_{ii}\,dR ,
\end{equation}
since $a\,\partial_ka=\frac12\partial_k(a^2)$ integrates to zero. The element $F^k_{ii}$ is real and continuous, so the sign argument above gives $F^k_{ii}=0$ on $U$.

\paragraph{Change of phase.}
Take a finite expansion $\Psi=\sum_j\chi_j\psi_j$ with smooth coefficients $\chi_j(R)$, and let the phases $\alpha_j$ be continuously differentiable. The same function is $\Psi=\sum_j\chi_j'\psi_j'$ with $\chi_j'=e^{-i\alpha_j}\chi_j$. Projection of its derivative on $\psi_i$ gives
\begin{equation}
\langle\psi_i|\partial_k\Psi\rangle=\partial_k\chi_i+\sum_jF^k_{ij}\chi_j ,
\label{eq:proj}
\end{equation}
and projection on $\psi_i'$ multiplies this by $e^{-i\alpha_i}$. Inserting $\chi_j=e^{i\alpha_j}\chi_j'$,
\begin{equation}
\langle\psi_i'|\partial_k\Psi\rangle=\partial_k\chi_i'+i\,\partial_k\alpha_i\,\chi_i'+\sum_je^{i(\alpha_j-\alpha_i)}F^k_{ij}\,\chi_j' .
\end{equation}
Written directly in the primed states, the same projection is $\partial_k\chi_i'+\sum_jF'^k_{ij}\chi_j'$. The values of the $\chi_j'$ at a given point are arbitrary, and comparison of their coefficients gives Eq.~\eqref{eq:gauge}.

\paragraph{The lower sheet.}
The momentum view evaluates the coupling without the half-angle derivatives. Define the fixed orthonormal vectors
\begin{equation}
w_1=\frac1{\sqrt2}\begin{pmatrix}i\\1\end{pmatrix},\qquad
w_0=\frac1{\sqrt2}\begin{pmatrix}-i\\1\end{pmatrix}.
\end{equation}
Since $-e^{i\phi/2}\sin(\phi/2)=\frac i2(e^{i\phi}-1)$ and $e^{i\phi/2}\cos(\phi/2)=\frac12(e^{i\phi}+1)$, the single-valued lower state is
\begin{equation}
v_-=\frac1{\sqrt2}\bigl(e^{i\phi}w_1+w_0\bigr).
\label{eq:fourier}
\end{equation}
It contains the eigenvalues 1 and 0 of $-i\partial_\phi$ with equal weights. Therefore $\langle v_-|-i\partial_\phi v_-\rangle=\frac12$ at each $\phi$, and $F^\phi_{--}=\frac i2$, in agreement with Eq.~\eqref{eq:half}.

The product $e^{im\phi}v_-$ with integer $m$ contains the eigenvalues $m+1$ and $m$, again with equal weights. The mean of $-i\partial_\phi$ is $m+\frac12$, which is real, as the Hermiticity of this operator on periodic functions requires. The mean of its square is
\begin{equation}
\tfrac12\bigl[(m+1)^2+m^2\bigr]=\bigl(m+\tfrac12\bigr)^2+\tfrac14 .
\label{eq:square}
\end{equation}
Now hold the radius at $\rho_0$, let the mode have mass $M$, and project the azimuthal kinetic energy $-\hbar^2\partial_\phi^2/(2M\rho_0^2)$ on the lower sheet. Between $e^{im\phi}v_-$ and $e^{in\phi}v_-$ the electronic bracket is a constant times $e^{i(n-m)\phi}$, which integrates to zero over the circle for $n\neq m$. The projected operator is thus diagonal, with eigenvalues
\begin{equation}
\varepsilon_m=\frac{\hbar^2}{2M\rho_0^2}\Bigl[\bigl(m+\tfrac12\bigr)^2+\tfrac14\Bigr].
\label{eq:ring}
\end{equation}
The lowest level is the pair $m=0,-1$, the next is the pair $m=1,-2$, and their separation is $\hbar^2/(M\rho_0^2)$. With an assumed mode mass of 28~amu and the radius assumed above, this is 3.73~meV.

The term $(m+\frac12)^2$ is the eigenvalue of $-(d/d\phi+F^\phi_{--})^2$ on $e^{im\phi}$. Deleting $F^\phi_{--}$ while keeping periodic coefficients would replace it by $m^2$, make the lowest level single, and reduce the separation to 1.87~meV. The imaginary diagonal coupling thus belongs to the single-valued phase choice and cannot be dropped from it.

\subsection{What each route assumes}

Both routes take real nuclear coordinates and orthonormality at every $R$ in an open set. Neither uses the electronic Schr\"odinger equation, an energy gap or completeness of the states. Equation~\eqref{eq:anti} therefore holds for adiabatic states and for any other orthonormal set with the stated smoothness.

The first route assumes that the states concerned are differentiable in the electronic norm at the point considered. It requires no continuity of the derivative and no integration over nuclear coordinates, and it gives the identity point by point. Its phase law requires $\alpha_j$ to be differentiable at that point.

The second route assumes continuous differentiability in $R$ at almost every fixed $r$, together with square-integrability of the states and their derivatives over compact nuclear regions. These premises permit the integration by parts and the exchange of integrals. Continuity of $F^k_{ij}$ then turns an identity between integrals into one at each point. The test functions vanish near the edge of $U$, so no boundary condition is placed on the electronic states, and $U$ may be a region in which a double-valued state has a smooth branch.

The lower-sheet results assume the two-state linear model of Eq.~\eqref{eq:ham} with $\rho>0$. Equation~\eqref{eq:ring} further assumes a fixed radius and projection on the lower sheet.